# Tensor Subpixel Smoothing for a Full-Vector Waveguide Mode Solver: verification in Python

```python
"""Tensor subpixel smoothing in a full-vector waveguide mode solver.

Result under test: if the in-plane permittivity tensor maps EDGE averages of E
to FACE averages of D correctly for a locally flat interface, the effective
index n_eff = beta/k0 of a guided mode converges as h^2 on a staggered grid of
pitch h, although the smooth interface is not aligned with the grid.

Tensor rule for the x component (y by exchange), n = interface normal:
 d_x = [(nx^2 + ny^2 r q) e_x + nx ny (1 - r p) mean(e_y)] / (nx^2 p + ny^2 q)
 p = <1/eps> on the own edge, q = mean of <1/eps> on four neighbour edges,
 r = <eps> on the own face.
Geometry: round core in a uniform cladding; one quarter is computed, with an
electric wall at x = 0 and a magnetic wall at y = 0. Lengths are in nm.
Rules compared: 'stair' (point values), 'scalar' (arithmetic box mean),
'box' (tensor with all means over one box), 'edge' (the rule above).
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigs
from scipy.optimize import brentq
from scipy.special import jv, jvp, kv, kvp
from scipy.constants import c, mu_0, epsilon_0

WAVELENGTH = 1550.0      # nm
RADIUS = 200.0           # nm
N_CORE, N_CLAD = 3.48, 1.444
EPS_CORE, EPS_CLAD = N_CORE**2, N_CLAD**2
OMEGA = 2*np.pi*c/(WAVELENGTH*1e-9)
K0 = OMEGA*np.sqrt(mu_0*epsilon_0)*1e-9   # 1/nm


def exact_index(radius=RADIUS, n_core=N_CORE, n_clad=N_CLAD, wavelength=WAVELENGTH):
    """HE11 index of the round guide in an unbounded cladding."""
    ka = 2*np.pi*radius/wavelength

    def mismatch(n):
        u = ka*np.sqrt(n_core**2 - n**2)
        w = ka*np.sqrt(n**2 - n_clad**2)
        a = jvp(1, u)/(u*jv(1, u))
        b = kvp(1, w)/(w*kv(1, w))
        return (a + b)*(n_core**2*a + n_clad**2*b) - n**2*(1/u**2 + 1/w**2)**2
    return brentq(mismatch, 1.6, 3.4, xtol=1e-13)


def line_fraction(fixed, start, stop):
    """Part of an axis-parallel segment that lies inside the core."""
    half_chord = np.sqrt(np.maximum(RADIUS**2 - fixed**2, 0.0))
    inside = np.minimum(stop, half_chord) - np.maximum(start, -half_chord)
    return np.maximum(inside, 0.0)/(stop - start)


def box_fraction(x, y, h, lines=24):
    """Approximate part of an h-by-h box centred at (x, y) inside the core.
    The number of lines is fixed, so the quadrature error does not vanish with h;
    it affects the last digits of the small 'box' index errors."""
    offsets = ((np.arange(lines) + 0.5)/lines - 0.5)*h
    return sum(line_fraction(y + s, x - h/2, x + h/2) for s in offsets)/lines


def mean_eps(fraction):
    return EPS_CLAD + fraction*(EPS_CORE - EPS_CLAD)


def mean_inverse(fraction):
    return 1/EPS_CLAD + fraction*(1/EPS_CORE - 1/EPS_CLAD)


def four_mean(a):
    return (a[:-1, :-1] + a[1:, :-1] + a[:-1, 1:] + a[1:, 1:])/4


def tensor_row(n_own, n_other, p, q, r):
    det = n_own**2*p + n_other**2*q
    diagonal = (n_own**2 + n_other**2*r*q)/det
    coupling = n_own*n_other*(1 - r*p)/det
    coupling[np.abs(coupling) < 1e-12] = 0.0
    return diagonal, coupling


def grid_points(cells, h):
    half = (np.arange(cells) + 0.5)*h
    full = np.arange(1, cells)*h
    ex = np.meshgrid(half, half, indexing="ij")
    ey = np.meshgrid(full, full, indexing="ij")
    ez = np.meshgrid(full, half, indexing="ij")
    return ex, ey, ez


def permittivity(cells, h, rule):
    """Sparse in-plane tensor and the list of eps_z values."""
    (xx, xy), (yx, yy), (zx, zy) = grid_points(cells, h)
    if rule == "stair":
        def point(x, y):
            return np.where(x**2 + y**2 < RADIUS**2, EPS_CORE, EPS_CLAD)
        return (sp.diags(np.r_[point(xx, xy).ravel(), point(yx, yy).ravel()]).tocsr(),
                point(zx, zy).ravel())
    eps_z = mean_eps(box_fraction(zx, zy, h)).ravel()
    fx, fy = box_fraction(xx, xy, h), box_fraction(yx, yy, h)
    if rule == "scalar":
        return (sp.diags(np.r_[mean_eps(fx).ravel(), mean_eps(fy).ravel()]).tocsr(),
                eps_z)
    if rule == "box":
        px, py = mean_inverse(fx), mean_inverse(fy)
        qx, qy = px, py
        rx, ry = mean_eps(fx), mean_eps(fy)
    else:
        px = mean_inverse(line_fraction(xy, xx - h/2, xx + h/2))
        rx = mean_eps(line_fraction(xx, xy - h/2, xy + h/2))
        wide = np.arange(cells + 1)*h
        wx, wy = np.meshgrid(wide, wide, indexing="ij")
        p_wide = mean_inverse(line_fraction(wx, wy - h/2, wy + h/2))
        py = p_wide[1:-1, 1:-1]
        ry = mean_eps(line_fraction(yy, yx - h/2, yx + h/2))
        qx, qy = four_mean(p_wide), four_mean(px)
    rad_x, rad_y = np.hypot(xx, xy), np.hypot(yx, yy)
    dx, ox = tensor_row(xx/rad_x, xy/rad_x, px, qx, rx)
    dy, oy = tensor_row(yy/rad_y, yx/rad_y, py, qy, ry)
    av = sp.diags([0.5, 0.5], [0, 1], shape=(cells - 1, cells)).tocsr()
    to_ey = sp.kron(av, av, format="csr")
    to_ex = sp.kron(av.T, av.T, format="csr")
    eps_t = sp.bmat([[sp.diags(dx.ravel()), sp.diags(ox.ravel()) @ to_ex],
                     [sp.diags(oy.ravel()) @ to_ey, sp.diags(dy.ravel())]]).tocsr()
    eps_t.eliminate_zeros()
    return eps_t, eps_z


def difference_operators(cells, h):
    """Discrete curl (to H_z points) and divergence (to E_z points), units of k0."""
    d = (sp.diags([-1.0, 1.0], [0, 1], shape=(cells - 1, cells))/(h*K0)).tocsr()
    one, less = sp.identity(cells), sp.identity(cells - 1)
    curl = sp.hstack([-sp.kron(one, d), sp.kron(-d.T, less)]).tocsr()
    div = sp.hstack([sp.kron(d, one), sp.kron(less, -d.T)]).tocsr()
    return curl, div


def mode_operator(cells, width, rule):
    h = width/cells
    eps_t, eps_z = permittivity(cells, h, rule)
    curl, div = difference_operators(cells, h)
    grad_div = div.T @ sp.diags(1/eps_z) @ div
    op = (eps_t - curl.T @ curl - grad_div @ eps_t).tocsc()
    op.data[np.abs(op.data) < 1e-10] = 0.0
    op.eliminate_zeros()
    return op, grad_div


def solve(op, shift):
    value, vector = eigs(op, k=1, sigma=shift, v0=np.ones(op.shape[0]))
    assert abs(value[0].imag) < 1e-7
    return np.sqrt(value[0].real), vector[:, 0]


def static_residual(cells, width, rule):
    """Tensor error on the exact static field of a cylinder in a uniform field.
    Edge means come from the potential, face means from the flux function."""
    h = width/cells
    kappa = (EPS_CORE - EPS_CLAD)/(EPS_CORE + EPS_CLAD)
    e_in = 2*EPS_CLAD/(EPS_CORE + EPS_CLAD)

    def potential(x, y):
        r2 = x**2 + y**2
        return np.where(r2 < RADIUS**2, -e_in*x, -x + kappa*RADIUS**2*x/r2)

    def flux(x, y):
        r2 = x**2 + y**2
        return np.where(r2 < RADIUS**2, EPS_CORE*e_in*y,
                        EPS_CLAD*(y + kappa*RADIUS**2*y/r2))
    (xx, xy), (yx, yy), _ = grid_points(cells, h)
    s = h/2
    e = np.r_[((potential(xx - s, xy) - potential(xx + s, xy))/h).ravel(),
              ((potential(yx, yy - s) - potential(yx, yy + s))/h).ravel()]
    d = np.r_[((flux(xx, xy + s) - flux(xx, xy - s))/h).ravel(),
              ((flux(yx - s, yy) - flux(yx + s, yy))/h).ravel()]
    error = np.abs(permittivity(cells, h, rule)[0] @ e - d)
    return error.max(), error.sum()*h**2/RADIUS**2


# ---- inputs and reference ---------------------------------------------------
n_ref = exact_index()
shift = 1.01*n_ref**2
v_number = K0*RADIUS*np.sqrt(EPS_CORE - EPS_CLAD)
print(f"wavelength {WAVELENGTH:.0f} nm, frequency {OMEGA/2/np.pi*1e-12:.2f} THz")
print(f"core radius {RADIUS:.0f} nm, indices: core {N_CORE}, SiO2 {N_CLAD}")
print(f"V number {v_number:.4f}")
print(f"HE11 index from characteristic equation {n_ref:.7f}")
print(f"beta {n_ref*K0*1e3:.5f} rad/um")

# ---- discrete identity used in the elimination -------------------------------
curl, div = difference_operators(20, 50.0)
identity_error = abs(curl @ div.T).max()
assert identity_error < 1e-10*abs(curl).max()**2
print(f"largest entry of curl(grad) {identity_error:.1e}")

# ---- local error of the tensor on a known static field ------------------------
WIDTH = 1000.0
static_cells = np.array([40, 57, 80, 113, 160])
local_order = {}
print("static cylinder: pitch from, to (nm):",
      f"{WIDTH/static_cells[0]:.2f}, {WIDTH/static_cells[-1]:.2f}")
for rule in ("scalar", "box", "edge"):
    res = np.array([static_residual(m, WIDTH, rule) for m in static_cells])
    local_order[rule] = -np.polyfit(np.log(static_cells), np.log(res[:, 1]), 1)[0]
    print(f" {rule:6s} max D error {res[0,0]:.4f} -> {res[-1,0]:.4f},"
          f" summed-error order {local_order[rule]:.2f}")
    if rule == "edge":
        assert res[0, 0]/res[-1, 0] > 2.5
    else:
        assert res[-1, 0] > 0.5*res[0, 0]
assert local_order["edge"] > 1.7
assert local_order["box"] < 1.3 and local_order["scalar"] < 1.3

# ---- convergence of the guided mode -------------------------------------------
cells_list = np.array([28, 36, 47, 60, 78, 100])
pitch = WIDTH/cells_list
rules = ("stair", "scalar", "box", "edge")
index = {rule: np.array([solve(mode_operator(m, WIDTH, rule)[0], shift)[0]
                         for m in cells_list]) for rule in rules}
error = {rule: index[rule] - n_ref for rule in rules}
print("n_eff error (computed minus reference), by rule")
print(" h (nm)     stair    scalar       box      edge")
for i, h in enumerate(pitch):
    print(f" {h:6.2f} " + " ".join(f"{error[rule][i]:9.6f}" for rule in rules))
order = {rule: np.polyfit(np.log(pitch), np.log(np.abs(error[rule])), 1)[0]
         for rule in rules}
rms = {rule: np.sqrt(np.mean(error[rule][-3:]**2)) for rule in rules}
print("fitted order:", ", ".join(f"{r} {order[r]:.2f}" for r in rules))
print("rms error, three finest:", ", ".join(f"{r} {rms[r]:.5f}" for r in rules))
scaled = error["edge"]/pitch**2*1e6
print("edge error/h^2 (1e-6/nm^2):", " ".join(f"{s:.2f}" for s in scaled))
slope, extrapolated = np.polyfit(pitch[-4:]**2, index["edge"][-4:], 1)
print(f"edge index at finest pitch {index['edge'][-1]:.6f}")
print(f"edge index extrapolated in h^2 {extrapolated:.6f}")
print(f"extrapolated minus reference {extrapolated - n_ref:.2e}")
assert order["edge"] > 1.7
assert order["edge"] - order["scalar"] > 0.25
assert rms["stair"] > 2*rms["edge"] and rms["scalar"] > 2*rms["edge"]
assert abs(extrapolated - n_ref) < 2e-3

# ---- outer wall: same pitch, larger window --------------------------------------
near = solve(mode_operator(40, 1000.0, "edge")[0], shift)[0]
far = solve(mode_operator(52, 1300.0, "edge")[0], shift)[0]
print(f"index change, wall moved 1000 to 1300 nm {far - near:.1e}")
assert abs(far - near) < 1e-4

# ---- boundedness of the adjoint electric field ------------------------------------
peaks = []
for m in (50, 100):
    op, grad_div = mode_operator(m, WIDTH, "edge")
    left = solve(op.T.tocsc(), shift)[1]
    adjoint_e = left - grad_div @ left
    peaks.append(np.abs(adjoint_e).max()/np.abs(left).max())
print(f"adjoint field peak ratio at h = 20, 10 nm: {peaks[0]:.3f}, {peaks[1]:.3f}")
assert peaks[1] < 1.5*peaks[0]

# ---- neglected effects, with rough typical coefficients -----------------------------
core_sensitivity = (exact_index(n_core=N_CORE + 1e-4)
                    - exact_index(n_core=N_CORE - 1e-4))/2e-4
THERMO_OPTIC = 2e-4      # 1/K, core
DISPERSION = -8e-5       # 1/nm, core
KERR = 5e-18             # m^2/W, core
POWER = 0.010            # W, taken as spread uniformly over the core
intensity = POWER/(np.pi*(RADIUS*1e-9)**2)
print(f"d n_eff / d n_core {core_sensitivity:.4f}")
print(f"rough inputs: {THERMO_OPTIC:.0e} /K, {DISPERSION:.0e} /nm, {KERR:.0e} m2/W")
print(f"shift for 10 K {core_sensitivity*THERMO_OPTIC*10:.2e}")
print(f"shift for +1 nm radius {exact_index(radius=RADIUS + 1) - n_ref:.2e}")
print(f"material dispersion over 1 nm {core_sensitivity*DISPERSION:.2e}")
print(f"Kerr shift at {POWER*1e3:.0f} mW {core_sensitivity*KERR*intensity:.2e}")

print("checks complete")
```

It prints:

```
wavelength 1550 nm, frequency 193.41 THz
core radius 200 nm, indices: core 3.48, SiO2 1.444
V number 2.5670
HE11 index from characteristic equation 2.4361390
beta 9.87530 rad/um
largest entry of curl(grad) 0.0e+00
static cylinder: pitch from, to (nm): 25.00, 6.25
 scalar max D error 2.9245 -> 3.3785, summed-error order 0.98
 box    max D error 0.7880 -> 1.4217, summed-error order 0.95
 edge   max D error 0.1845 -> 0.0498, summed-error order 1.97
n_eff error (computed minus reference), by rule
 h (nm)     stair    scalar       box      edge
  35.71  0.032965  0.022245  0.000273  0.002929
  27.78  0.030118  0.015231  0.000590  0.001927
  21.28  0.012946  0.012380  0.000214  0.000916
  16.67 -0.006983  0.007910  0.000099  0.000563
  12.82  0.005606  0.007162  0.000042  0.000239
  10.00 -0.003197  0.004569 -0.000052  0.000180
fitted order: stair 1.94, scalar 1.19, box 1.90, edge 2.32
rms error, three finest: stair 0.00549, scalar 0.00670, box 0.00007, edge 0.00037
edge error/h^2 (1e-6/nm^2): 2.30 2.50 2.02 2.03 1.45 1.80
edge index at finest pitch 2.436319
edge index extrapolated in h^2 2.436071
extrapolated minus reference -6.78e-05
index change, wall moved 1000 to 1300 nm -7.0e-07
adjoint field peak ratio at h = 20, 10 nm: 0.617, 0.617
d n_eff / d n_core 1.1451
rough inputs: 2e-04 /K, -8e-05 /nm, 5e-18 m2/W
shift for 10 K 2.29e-03
shift for +1 nm radius 1.00e-02
material dispersion over 1 nm -9.16e-05
Kerr shift at 10 mW 4.56e-07
checks complete
```
